# Nuclear polarisation shift from an effective photon propagator

The nuclear polarisation shift is the change in a bound electron's energy caused by virtual excitation of the nucleus. At each **Predict** prompt, work out the next step before reading on.

## 1. Premises

We set $\hbar=c=1$ and use Gaussian units, so $e^2=\alpha$. The electron has charge $-e$ and mass $m$. The spherical harmonics $Y_{LM}$ are normalised to one.

1. The nucleus is infinitely heavy, with charge $Ze$ and a $0^+$ ground state $|0\rangle$. Its ground-state charge density gives the electron a spherical potential energy $V(r)$.
2. The electron states solve $(\boldsymbol\alpha\cdot\mathbf p+\beta m+V)\psi_n=\varepsilon_n\psi_n$, with Dirac matrices $\boldsymbol\alpha,\beta$, and so contain $V$ to all orders in $Z\alpha$. Sums over $n$ include both continua. The vacuum has the negative-energy states filled, and the ion has one more electron in a bound state $a$ with $\varepsilon_a>0$.
3. We keep one collective excited level $|LM\rangle$, with spin $L\ge1$, parity $(-1)^L$ and excitation energy $E_L>0$. Its transition charge density is concentrated on a sphere of radius $R$.
4. We work in Coulomb gauge and couple the electron to the nuclear charge density. Exchange of transverse photons is left out.
5. The fluctuation of the nuclear charge is treated to second order, and no energy denominator vanishes.

With the nuclear charge density operator $\hat\rho$ and the electron field $\hat\psi$, the fluctuating potential and the perturbation are

$$\hat\varphi(\mathbf r)=\int d^3r'\,\frac{\hat\rho(\mathbf r')-\langle0|\hat\rho(\mathbf r')|0\rangle}{|\mathbf r-\mathbf r'|},\qquad H'=-e\int d^3r\,\hat\psi^\dagger\hat\psi\,\hat\varphi .$$

We define $\Delta E_a$ as the shift of the ion minus that of the bare nucleus. Its first-order part vanishes because $\langle0|\hat\varphi|0\rangle=0$.

## 2. The potential of the transition

The multipole operators are $\mathcal M_{LM}=\int d^3r\,r^LY_{LM}\hat\rho$. Premise 3 and rotational symmetry fix the transition density up to a constant $q$:

$$\langle LM|\hat\rho(\mathbf r)|0\rangle=\frac{q}{R^{L+2}}\,\delta(r-R)\,Y_{LM}^*(\hat{\mathbf r}).$$

Integration gives $\langle LM|\mathcal M_{LM}|0\rangle=q$. In the reduced probability of the downward transition, orthogonality selects the single term $M'=-M$:

$$B(EL;L\to0)=\sum_{M'}|\langle0|\mathcal M_{LM'}|LM\rangle|^2=|q|^2 .$$

The upward probability sums over $2L+1$ final states and is $(2L+1)|q|^2$.

> **Predict.** How does the potential of this shell depend on $r$ inside and outside?

Insert the multipole expansion

$$\frac1{|\mathbf r-\mathbf r'|}=\sum_{\ell k}\frac{4\pi}{2\ell+1}\frac{r_<^\ell}{r_>^{\ell+1}}\,Y_{\ell k}^*(\hat{\mathbf r})Y_{\ell k}(\hat{\mathbf r}'),$$

where $r_<$ and $r_>$ are the smaller and larger of $r,r'$. The angular integral selects $\ell=L$, $k=M$. The radial integral sets $r'=R$ and supplies a factor $R^{-L}$. Hence

$$\langle LM|\hat\varphi(\mathbf r)|0\rangle=\frac{4\pi q}{2L+1}F_L(r)Y_{LM}^*(\hat{\mathbf r}),\qquad
F_L(r)=\begin{cases}r^L/R^{2L+1},&r\le R,\\ r^{-(L+1)},&r>R.\end{cases}\tag{1}$$

The function $F_L$ is continuous and bounded, with its maximum at $R$.

## 3. The effective photon propagator

In the interaction picture, with $x=(t,\mathbf r)$ and time ordering $\mathrm T$, define

$$iD(x,x')=\langle0|\mathrm T\,\hat\varphi(x)\hat\varphi(x')|0\rangle .$$

> **Predict.** Insert the excited level between the two operators. Where are the poles in frequency?

Put $\tau=t-t'$. For $\tau>0$ the intermediate level gives the phase $e^{-iE_L\tau}$, multiplied according to (1) by

$$K(\mathbf r,\mathbf r')=\Big(\frac{4\pi}{2L+1}\Big)^2B(EL;L\to0)\,F_L(r)F_L(r')\sum_MY_{LM}(\hat{\mathbf r})Y_{LM}^*(\hat{\mathbf r}').$$

By the addition theorem the sum over $M$ is real and symmetric in the two directions. The opposite time ordering therefore has the same $K$, and $iD=K\,e^{-iE_L|\tau|}$.

We transform with $\int d\tau\,e^{i\omega\tau}$ and let $E_L\to E_L-i0$ for convergence. The two half-lines give one pole each:

$$D(\mathbf r,\mathbf r';\omega)=K\left[\frac1{\omega-E_L+i0}-\frac1{\omega+E_L-i0}\right]=K\,\frac{2E_L}{\omega^2-E_L^2+i0}.\tag{2}$$

Averaged over the nuclear ground state, the second-order term of the Dyson series is

$$S^{(2)}=-\frac{ie^2}{2}\int d^4x\,d^4x'\;\mathrm T\big[\hat\psi^\dagger\hat\psi(x)\,\hat\psi^\dagger\hat\psi(x')\big]\,D(x,x').$$

The Coulomb interaction between electrons contributes an expression of the same form, with $\delta(\tau)/|\mathbf r-\mathbf r'|$ in place of $D$. Thus (2) is an addition to the photon propagator $D_{00}$, in the convention where its Coulomb part is $+1/|\mathbf r-\mathbf r'|$.

## 4. The shift as a self-energy

> **Predict.** Which contractions of the electron fields contribute to $\Delta E_a$?

In Wick's theorem the uncontracted, normal-ordered product of four fields has zero expectation value, because by premise 2 the ion has a single electron above the vacuum. The terms with contractions are of three kinds.

- The fully contracted term is the same for the ion and the bare nucleus, and cancels in the difference.
- Contracting the two fields at one vertex gives the vacuum charge density. It is spherical by premise 1, so its integral with $Y_{LM}$ vanishes for $L\ge1$.
- Contracting one field from each vertex gives a self-energy. Its two equal versions cancel the factor $1/2$.

The electron propagator is $iG(x,x')=\langle\mathrm T\,\hat\psi(x)\hat\psi^\dagger(x')\rangle$. Positive-energy states propagate forwards in time and the filled states backwards, so its transform is

$$G(\mathbf r,\mathbf r';E)=\sum_n\frac{\psi_n(\mathbf r)\psi_n^\dagger(\mathbf r')}{E-\varepsilon_n+i0\,\operatorname{sgn}\varepsilon_n}.$$

With $\psi_a(x)=\psi_a(\mathbf r)e^{-i\varepsilon_at}$, the self-energy term is

$$\langle a|S^{(2)}|a\rangle=e^2\int d^4x\,d^4x'\,\psi_a^\dagger(x)\,G(x,x')\,\psi_a(x')\,D(x,x').$$

Over a long time $t_0$ this equals $-i\,\Delta E_a t_0$, the leading change of the phase factor $e^{-i\Delta E_at_0}$. The integral over the mean time gives $t_0$, and that over $\tau$ gives a convolution in frequency:

$$\Delta E_a=i\alpha\int\frac{d\omega}{2\pi}\int d^3r\,d^3r'\,\psi_a^\dagger(\mathbf r)\,G(\mathbf r,\mathbf r';\varepsilon_a-\omega)\,\psi_a(\mathbf r')\,D(\mathbf r,\mathbf r';\omega).$$

Each term of $K$ is a product of a function of $\mathbf r$ and its complex conjugate at $\mathbf r'$. The space integrals therefore form a squared modulus. Using $Y_{LM}^*=(-1)^MY_{L,-M}$ and relabelling $M$, we obtain

$$\Delta E_a=\alpha\Big(\frac{4\pi}{2L+1}\Big)^2B(EL;L\to0)\sum_{n,M}|\langle n|F_LY_{LM}|a\rangle|^2\,I_n,\tag{3}$$

$$I_n=i\int\frac{d\omega}{2\pi}\,\frac{2E_L}{\omega^2-E_L^2+i0}\;\frac1{\varepsilon_a-\varepsilon_n-\omega+i0\,\operatorname{sgn}\varepsilon_n}.$$

## 5. The frequency integral

> **Predict.** For each sign of $\varepsilon_n$, which half-plane avoids the electron pole? With which sign does $E_L$ then enter?

The integrand falls as $|\omega|^{-3}$, so the contour may be closed on either side.

For $\varepsilon_n>0$ the electron pole lies above the real axis. Close below, clockwise, around $\omega=E_L-i0$, where the bracket in (2) has residue $+1$:

$$I_n=\frac{i(-2\pi i)}{2\pi}\,\frac1{\varepsilon_a-\varepsilon_n-E_L}=-\frac1{\varepsilon_n-\varepsilon_a+E_L}.$$

For $\varepsilon_n<0$ the electron pole lies below the axis. Close above, anticlockwise, around $\omega=-E_L+i0$, where the residue is $-1$:

$$I_n=\frac{i(2\pi i)}{2\pi}\,\frac{-1}{\varepsilon_a-\varepsilon_n+E_L}=-\frac1{\varepsilon_n-\varepsilon_a-E_L}.$$

Write $B(EL;L\to0)=e^2b_L$, so that $b_L$ is the transition strength in units of $e^2$ and has dimension length$^{2L}$. Under premises 1–5, equation (3) becomes

$$\boxed{\;\Delta E_a=-\alpha^2\Big(\frac{4\pi}{2L+1}\Big)^2b_L\sum_{n,M}\frac{|\langle n|F_LY_{LM}|a\rangle|^2}{\varepsilon_n-\varepsilon_a+\operatorname{sgn}(\varepsilon_n)\,E_L}\;}\tag{4}$$

One factor $\alpha$ comes from the two electron vertices and the other from the nuclear transition strength.

> **Predict.** The negative-energy terms have negative denominators and so raise the level. Which process explains this sign?

In the bare nucleus, $H'$ can excite the level $L$ while lifting an electron from a filled state $n$ into $a$. This virtual pair creation costs $\varepsilon_a-\varepsilon_n+E_L>0$ and lowers the energy in second order. In the ion, $a$ is occupied and the Pauli principle blocks the process. Removing that negative contribution leaves a positive one proportional to $1/(\varepsilon_a-\varepsilon_n+E_L)$, as in (4).

## 6. Reduction for the 1s state

Write the upper and lower components of $\psi$ as $P(r)\,\Omega_{\kappa\mu}/r$ and $iQ(r)\,\Omega_{-\kappa\mu}/r$. The spinor harmonics have $j=|\kappa|-1/2$ and projection $\mu$. The upper component has orbital momentum $l=\kappa$ for $\kappa>0$ and $l=-\kappa-1$ for $\kappa<0$. The radial equation is

$$\begin{pmatrix}m+V&-\dfrac{d}{dr}+\dfrac\kappa r\\ \dfrac{d}{dr}+\dfrac\kappa r&-m+V\end{pmatrix}\begin{pmatrix}P\\Q\end{pmatrix}=\varepsilon\begin{pmatrix}P\\Q\end{pmatrix},\tag{5}$$

and discrete states are normalised by $\int(P^2+Q^2)\,dr=1$.

> **Predict.** Which values of $\kappa$ can be reached from $1s_{1/2}$, and with what weights?

The 1s upper component has the angular part $\chi_\mu/\sqrt{4\pi}$, with $\chi_\mu$ a constant spinor. Multiplication by $Y_{LM}$ gives $l=L$, so $\kappa=L$ or $\kappa=-L-1$.

The products $Y_{LM}\chi_\mu$ form an orthonormal basis of these two multiplets. Summing the squared angular matrix elements over $M$, $\mu$ and the final projection therefore gives $(2j+1)/4\pi$ for each multiplet. By rotational invariance the two values of $\mu$ contribute equally, so the weight for one is $|\kappa|/4\pi$.

The lower components have the same angular matrix elements, because $\Omega_{-\kappa\mu}=-\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_{\kappa\mu}$ and $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$, with $\boldsymbol\sigma$ the Pauli matrices. With $n$ now labelling radial states,

$$\Delta E_{1s}=-\frac{4\pi\alpha^2b_L}{(2L+1)^2}\sum_{\kappa=L,\,-L-1}|\kappa|\sum_n\frac{J_{n\kappa}^2}{\varepsilon_{n\kappa}-\varepsilon_a+\operatorname{sgn}(\varepsilon_{n\kappa})E_L},\tag{6}$$

$$J_{n\kappa}=\int_0^\infty(P_{n\kappa}P_a+Q_{n\kappa}Q_a)\,F_L\,dr .$$

Completeness of the radial states gives, for each $\kappa$,

$$\sum_nJ_{n\kappa}^2=\int_0^\infty(P_a^2+Q_a^2)\,F_L^2\,dr .\tag{7}$$

This is finite because $F_L$ is bounded. Since 1s is the lowest positive-energy state, every denominator in (6) has modulus at least $E_L$. The sum thus converges absolutely.

## 7. A model $2^+$ level in $^{184}\mathrm W^{73+}$

Take $Z=$ 74, so that $Z\alpha=$ 0.540, and $L=$ 2. The nucleus is a model with three assumed parameters: $R=$ 7 fm, $E_2=$ 100 keV and $b_2=$ 8000 fm$^4$. Its ground state is assumed to be a uniformly charged sphere of radius $R$:

$$V(r)=\begin{cases}-\dfrac{Z\alpha}{2R}\Big(3-\dfrac{r^2}{R^2}\Big),&r\le R,\\ -\dfrac{Z\alpha}{r},&r>R.\end{cases}$$

The intermediate states are $d_{3/2}$ ($\kappa=2$) and $d_{5/2}$ ($\kappa=-3$).

To evaluate (6), we expand $P$ in the functions $g_i$ and $Q$ in the functions $(d/dr+\kappa/r)\,g_i$, where

$$g_i=r^{l+1}e^{-\zeta_ir^2},\qquad \zeta_i=\lambda^i\,\frac{(Z\alpha m)^2}{10},\qquad i=0,\dots,N-1 .$$

We choose $\lambda=$ 2 and $N=$ 22. For each $\kappa$, equation (5) becomes a generalised matrix eigenvalue problem. Its $N$ positive and $N$ negative eigenvalues take the place of the spectrum.

The lowest positive eigenvalue for $\kappa=-1$ is $\varepsilon_a=$ 430 keV, including the rest energy. With this 1s state, the basis recovers 99.4% of the right side of (7) for $\kappa=2$ and 99.4% for $\kappa=-3$.

> **Predict.** Which sign does each half of the spectrum contribute?

The denominators in (6) show that positive-energy states lower the level and negative-energy states raise it:

| Intermediate states | $\varepsilon_n>0$ (meV) | $\varepsilon_n<0$ (meV) | Sum (meV) |
|---|---|---|---|
| $d_{3/2}$ | -5.9 | 8.9 | 3.1 |
| $d_{5/2}$ | -18.9 | 6.0 | -12.9 |
| Both | -24.8 | 14.9 | -9.9 |

The Pauli-blocking terms cancel 60% of the positive-energy contribution. For this model nucleus and this basis, the $2^+$ level binds the 1s electron more tightly, with $\Delta E_{1s}=$ −9.9 meV.